Overlap of Two Separated Precursor Pulses in a Well-Mixed Reactor

**Result.** A perfectly mixed reactor has volume V, constant volumetric outflow Q and residence time T = V/Q. An impulse of N_A molecules of precursor A enters at time 0, and an impulse of N_B molecules of precursor B enters at time d ≥ 0. If neither is consumed or held on a wall, the time integral of the product of their number densities is

X = ∫ c_A c_B dt = (N_A N_B/V²) (T/2) exp(−d/T).

In atomic layer deposition the two precursors should meet on the surface and not in the gas. X measures how much opportunity they have to meet in the gas. Its unit is m⁻⁶ s. It becomes a reacted amount only after a reaction law has been chosen, which is done in section 5.

## 1. One impulse

Perfect mixing means that the number density c is the same everywhere in the reactor, so the gas leaving it also has density c. Q is taken at reactor pressure and temperature, and both are constant. If molecules enter at the rate S(t), counting them gives

V dc/dt = S(t) − Q c.

For an impulse of N molecules at t = 0, integrate from just before to just after it. The inflow contributes N. The outflow contributes nothing in the limit, because c stays finite while the interval shrinks to zero. An empty reactor therefore jumps to c = N/V. Afterwards S = 0 and

dc/dt = −(Q/V) c = −c/T,

c(t) = (N/V) exp(−t/T), t > 0.

As a check on the balance, the number that eventually leaves is

∫₀^∞ Q c dt = Q (N/V) T = N,

so every molecule is accounted for.

## 2. Two impulses

Write a = N_A/V and b = N_B/V for the two jumps. The precursors are dilute, so neither changes the flow and their balances are independent:

c_A = a exp(−t/T), t > 0,

c_B = b exp(−(t − d)/T), t > d.

Start with d = 0. Both densities fall with time constant T, so their product falls twice as fast:

X = ab ∫₀^∞ exp(−2t/T) dt = ab T/2.

This is the origin of the factor 1/2.

For d > 0 the product is zero until B arrives. Let s = t − d be the time since then. A has already decayed for a time d, so

c_A c_B = a exp(−(d + s)/T) · b exp(−s/T) = ab exp(−d/T) exp(−2s/T).

The factor exp(−d/T) does not depend on s, and the remaining integral is again T/2. Hence

X = ab (T/2) exp(−d/T),

which is the stated result. It returns to ab T/2 at d = 0 and vanishes for d ≫ T. If B came first, the same argument with the names exchanged would hold, so in general d is the size of the delay.

To reduce X by a factor of ten at fixed T, the delay must grow by Δd with exp(−Δd/T) = 1/10, so

Δd = T ln 10.

**What is held fixed when T changes.** The prefactor N_A N_B/V² is constant if T is changed through the flow, with V and the doses fixed. Then

d(ln X)/dT = 1/T + d/T² > 0,

and a faster flow always lowers X. If T is changed through the volume at fixed Q, then V = QT and

X = N_A N_B exp(−d/T)/(2Q²T),

d(ln X)/dT = −1/T + d/T² = (d − T)/T².

For d > 0 this X has a maximum at T = d. A very small reactor clears before B arrives, while a very large one dilutes both doses. The proportionality to (T/2) exp(−d/T) thus belongs to the case of fixed volume.

## 3. Pulses of finite width

A valve opens for a finite time. Let both pulses be rectangular with width w, and let d now be the delay between their centres. Cut each pulse into thin slices. A slice of A enters at time u and a slice of B at time d + v, where u and v both run from −w/2 to w/2. Their delay is d + v − u. If d ≥ w, this is never negative, and the impulse result applies to every pair of slices:

X = ab (T/2) (1/w²) ∫∫ exp(−(d + v − u)/T) du dv.

The exponential splits into a factor for u and one for v. With x = w/(2T), the first is

(1/w) ∫ exp(u/T) du = (T/w)(eˣ − e⁻ˣ) = sinh(x)/x,

since sinh(x) = (eˣ − e⁻ˣ)/2 and T/w = 1/(2x). The v integral has the same value because the interval is symmetric. Therefore

X = ab (T/2) exp(−d/T) [sinh(x)/x]².

For short pulses sinh(x)/x ≈ 1 + x²/6, so the correction factor is about 1 + x²/3 and tends to 1 as w → 0. It exceeds 1 because the late part of A and the early part of B gain more overlap than the other parts lose.

## 4. Repeated cycles

A deposition run repeats the pair with period P, where 0 < d < P. In the steady cycle, each pulse of B overlaps with every pulse of A, earlier or later. Integrating the total product over one period is the same as taking one pulse of B and summing its full overlap with all pulses of A.

The earlier pulses of A have delays d, d + P, d + 2P and so on. The later ones have delays P − d, 2P − d and so on. Each set is a geometric series with ratio exp(−P/T), so

X per cycle = ab (T/2) [exp(−d/T) + exp(−(P − d)/T)]/[1 − exp(−P/T)].

When P → ∞ at fixed d, the single-pair result returns. When P = 2d, the two purges are equally long and the overlap is very close to doubled if d ≫ T. If the purges differ by several T, the shorter one dominates.

## 5. When consumption may be neglected

Suppose that one A and one B are removed together at the rate k c_A c_B per volume. If consumption is weak, the reacted number per volume is kX. To see what "weak" requires, take a long delay, so that the residual density a exp(−d/T) is much smaller than b. B is then hardly affected, but A may be strongly depleted:

dc_A/ds = −c_A/T − k b exp(−s/T) c_A.

Divide by c_A and integrate from s = 0:

c_A = a exp(−d/T) exp(−s/T) exp[−K(1 − exp(−s/T))], K = k b T.

K is the dimensionless strength of the attack of B on A. Multiply by c_B = b exp(−s/T) and substitute y = exp(−s/T), for which ds = −T dy/y. The two decays give y², and one power cancels:

∫ c_A c_B ds = ab T exp(−d/T) ∫₀¹ y exp(−K(1 − y)) dy.

With z = 1 − y, the integral becomes

∫₀¹ (1 − z) exp(−Kz) dz = (1 − e⁻ᴷ)/K − [1 − (1 + K)e⁻ᴷ]/K² = (K − 1 + e⁻ᴷ)/K².

Compared with the value 1/2 found without consumption, the overlap is multiplied by

g(K) = 2(K − 1 + e⁻ᴷ)/K².

For small K, the expansion e⁻ᴷ ≈ 1 − K + K²/2 − K³/6 gives g ≈ 1 − K/3. Neglecting consumption therefore requires K ≪ 1. A longer delay does not help, because d does not appear in K. For short delays A can also deplete B, and k a exp(−d/T) T must be small as well.

For large K, g ≈ 2/K, and the reacted number per volume becomes

k ab (T/2) exp(−d/T) · 2/(k b T) = a exp(−d/T).

All the residual A reacts. This is also a ceiling for any one-to-one gas reaction in this model: no A enters after d, so no more can react than was left. If the residual A exceeds b, a fast reaction is limited by b instead and does not depend on d. As long as the residual A is the smaller amount, the factor exp(−d/T) governs both slow and fast reactions, but kX gives the reacted amount for slow ones alone.

## 6. Slow release from the walls

Let a fraction f of A stick to the walls on entry and leave with time constant τ ≠ T. The gas starts at (1 − f)a and obeys

dc_A/dt = −c_A/T + (f a/τ) exp(−t/τ).

Try a particular solution C exp(−t/τ). It requires C(1/T − 1/τ) = f a/τ, hence C = f a T/(τ − T). Matching the initial value gives

c_A = (1 − f)a exp(−t/T) + [f a T/(τ − T)] [exp(−t/τ) − exp(−t/T)].

The new term overlaps with B through

∫₀^∞ exp(−(d + s)/τ) exp(−s/T) ds = exp(−d/τ) Tτ/(T + τ).

Dividing the whole overlap by (T/2) exp(−d/T) gives the factor by which wall release changes X:

W = 1 − f + [fT/(τ − T)] {[2τ/(T + τ)] exp(d/T − d/τ) − 1}.

For f = 0, W = 1. For τ → 0 the molecules are returned at once, the exponential term vanishes, and W = 1 − f + f = 1. For τ > T, however, W grows exponentially with d. After a long enough purge the slow tail dominates, and a further factor of ten costs τ ln 10 instead of T ln 10.

## 7. Why a wide, flat chamber can act as mixed

Consider a showerhead chamber with gap H. Carrier gas enters uniformly from above and leaves radially at the rim. Let ζ be the height above the wafer divided by H, and let the radial velocity be

u_r = r f(ζ)/(2T), f(ζ) = 6ζ(1 − ζ).

This is the parabolic profile of viscous flow between plates, with mean value 1. (This f(ζ) is unrelated to the wall fraction.) A density that is uniform in r stays so, because the incoming carrier dilutes every radius at the same rate. Differences in height remain, and diffusion with coefficient D opposes them.

Assume that no precursor crosses the wafer or the top plate after the impulse. For a showerhead this requires that the gas speed in the holes, times their length, is much larger than D. Otherwise precursor diffuses back into the showerhead and returns later as a slow tail. Assume also that diffusion through the rim is negligible. This needs an exit slot so narrow that the gas speed U in it, times the slot length, is much larger than D. It also needs D/(U²T) to be small. While the chamber empties, the gas in the slot is older and richer, its density rising along the slot roughly as exp(λx/U) for decay rate λ and distance x from the rim. The backward diffusion then lowers the decay rate by a fraction of about D/(U²T), however long the slot is. This shift acts on X through the exponent, multiplied by d/T. The precursor then leaves through the radial flow alone. For the slowest mode φ(ζ) exp(−λt), counting molecules over the height gives

λT = ∫₀¹ fφ dζ / ∫₀¹ φ dζ.

Let ε = H²/(DT) be small. To lowest order φ is uniform and λT = 1. For the next order, note that the carrier flow has no divergence: at each height the radial outflow is replaced by gas from above. The flow therefore only carries the density along, and the mode obeys

−λφ = (D/H²) φ″ + (F/T) φ′, F(ζ) = ∫₀^ζ f(ζ′) dζ′,

where HF/T is the downward speed. With λT = 1 and φ = 1 at lowest order, diffusion must supply the uniform decay. The downward carrier flow does not enter at this order inside the gap, since it acts on the gradient of φ, which is itself of order ε. Thus φ″ = −ε, with φ′(0) = 0 at the wafer, so φ = 1 − εζ²/2. Its slope at the top, −ε, is the one for which upward diffusion cancels the downward flow of precursor there.

The averages needed are ∫ fζ² dζ = 6(1/4 − 1/5) = 3/10 and ∫ ζ² dζ = 1/3. Hence

λT ≈ (1 − 3ε/20)/(1 − ε/6) ≈ 1 + ε/60.

When diffusion across the gap is fast, ε → 0 and the mixed-reactor decay returns. Mixing over the full radius is not needed in this flow, provided that the dose is spread evenly over the radius and that diffusion through the rim and back into the showerhead is negligible.

## 8. A titanium dioxide example

Take water as A and TiCl4 as B, with these rough values: chamber radius 12 cm, gap 2 cm, pressure 1 Torr, temperature 423 K, nitrogen flow 100 sccm, and delay 4 s. Each impulse alone produces a partial pressure of 0.10 Torr.

The volume is π · 12² · 2 cm³ = 0.905 L. One sccm is 1 cm³ per minute at 273.15 K and 760 Torr, so the flow at reactor conditions is

Q = (100/60) · (760/1) · (423/273.15) cm³/s = 1.96 L/s.

Therefore T = 0.461 s and d/T = 8.67. The residual water fraction is exp(−8.67) = 1.7 × 10⁻⁴, and

(T/2) exp(−d/T) = 3.95 × 10⁻⁵ s.

The ideal gas law gives a = b = 2.28 × 10²¹ m⁻³, so

X = (2.28 × 10²¹ m⁻³)² · 3.95 × 10⁻⁵ s ≈ 2.1 × 10³⁸ m⁻⁶ s.

In pressure units this is (0.10 Torr)² · 3.95 × 10⁻⁵ s ≈ 4.0 × 10⁻⁷ Torr² s. For a single pair in the ideal model, each further factor of ten costs 1.06 s of delay. In a repeated cycle with equal purges, both must be lengthened by this amount.

**Pulse width, repetition and mixing.** For valves open for 0.10 s, x = 0.108 and X rises by 0.4%. Repeating the cycle every 8 s doubles X per cycle, since the two purges are equal. A hard-sphere kinetic estimate, with diameters of 0.30 nm for water and 0.37 nm for nitrogen, gives D ≈ 330 cm²/s. Then ε = 0.026, and the changed decay rate lowers X by about 0.4%. Changes of the prefactor due to uneven density are not included in that figure. Neither is diffusion back into the showerhead or out through the rim. The example takes the first to be blocked by fast gas in narrow holes, and the second by a narrow exhaust slot. In a slot 1.1 mm wide around the rim the gas speed is 2.4 m/s. If the slot keeps the same circumference over a length of 10 cm, speed times length is about seven times D. The blocking is still not complete: D/(U²T) = 0.013, back-diffusion from the slot lowers the decay rate by about 1%, and X rises by 8 to 10%. This outweighs the 0.4% from mixing across the gap and has the opposite sign. A slot only 1 cm long would not suffice, because viscous drag at 1 Torr limits how narrow it can be. The slot matters because the radial gas speed at the rim is only 13 cm/s, and that speed times the radius is about half of D. If the rim opened widely onto a region of low precursor density, the decay would be much faster than exp(−t/T).

**Flow disturbance and surface uptake.** Each dose adds a tenth to the total pressure. Suppose that Q rises in proportion for a time T after each dose. The water dose then lowers X by about 10%, because less water is left when TiCl4 arrives. The TiCl4 dose lowers it by about 8%, because both densities then fall faster. Together they lower X by about 17%. This figure depends on the supposed response of Q. A pump that removes a fixed volume per second directly from the chamber leaves X unchanged, and a viscous slot like the one above in front of such a pump lowers it by about 7%. The film also takes up precursor. Assume 1.5 TiCl4 per nm² and cycle over the 1056 cm² of chamber surface. This is 7.7% of the TiCl4 dose of 2.07 × 10¹⁸ molecules. The overall reaction

TiCl4 + 2H2O → TiO2 + 4HCl

needs twice as much water, or 15.3% of the equal water dose. If both uptakes are immediate, X is multiplied by (1 − 0.077)(1 − 0.153) = 0.78.

**Wall release.** Suppose that 1% of the water is held and released with τ = 2 s. These two values are illustrative. Then fT/(τ − T) = 0.0030, 2τ/(T + τ) = 1.63 and exp(d/T − d/τ) = exp(6.67) ≈ 790, so W ≈ 4.8. One percent of the water, released slowly, outweighs the remaining 99% because the latter has decayed by almost four decades.

**Gas reaction.** The largest conceivable k in a hard-sphere picture is the collision cross-section times the mean relative speed. With a TiCl4 diameter of 0.60 nm it is 4.7 × 10⁻¹⁶ m³/s, which gives K = 4.9 × 10⁵. Solving g(K) = 0.99 numerically gives K = 0.030. Consumption thus changes X by less than 1% only if fewer than about 6 × 10⁻⁸ of the collisions lead to reaction. Otherwise the ceiling from the residual water is the safer guide. Without wall release it is 3.4 × 10⁻³ molecules per nm² of surface, or 0.22% of the assumed TiCl4 uptake, for this one purge. With the wall release assumed above, the water left in the gas and on the walls when TiCl4 arrives is about eleven times larger, which raises the ceiling to about 2.5%.

**Beside a real reactor.** Pressures near 1 Torr, pulses of about a tenth of a second and purges of seconds are ordinary for thermal deposition in flowing gas. The flow of 100 sccm is modest for a chamber this wide, and a larger flow at the same pressure would shorten T. If the pump removes a fixed volume per second instead, the pressure rises with the flow. T then stays the same only if the pressure drop between chamber and pump is negligible. With a long narrow slot like the one above it is not, and T still falls somewhat. Gas reaction would lower X by several decades if most collisions were reactive, but its actual rate is not estimated here. Of the other effects sized above, wall memory moves X most, by a factor of about five for a single pair with the chosen values. Real water release need not follow one time constant, and gas trapped in supply lines or dead corners would add further tails. A purge of a few T ln 10 therefore lowers the residual density by as many decades only where such tails have been shown to be small. How many decades are needed depends on the dose, the surface uptake and the amount of gas reaction that can be tolerated.
